**Spin accumulation under injection and extraction: numerical tests**

The program tests $\Delta=2PJ/[K+g(1-P^2)]$, where $\Delta$ is the spin splitting of the electrochemical potential in the semiconductor at the contact, $J$ the electron flux into it, $g$ and $P$ the tunnel conductance and its polarization, and $K>0$ the conductance describing spin drift, diffusion and relaxation. It solves a nonlinear two-spin drift-diffusion problem with Fermi statistics for seven cases, including drift comparable to diffusion and a transparent contact, and asserts agreement with the formula within 0.3%; the largest relative difference found is 0.013%. It also asserts the decay length and the positive spin resistance in these cases. For 200 random energy-resolved contacts in which one spin has the larger transmission at every energy, it asserts that $\Delta$ has the sign of the current in both directions. Two further models assert the limits of the rule: crossed transmissions, in a model without a semiconductor band edge, give the same sign of $\Delta$ for both currents, and a hot ferromagnet gives an accumulation at zero current. For rough Fe/MgO/n-Si parameters at 300 K and $10^4$ A/cm², the output shows +1.25 meV for injection and −1.31 meV for extraction.

## Numerical check

```python
"""
Spin accumulation at a ferromagnet / tunnel barrier / n-semiconductor contact.

Result under test:  Delta = 2 P J / (K + g (1 - P^2)),  K = e n' w > 0,
so the sign of Delta is the sign of P*J: reversing J flips Delta.

J      electron flux into the semiconductor (times e, A/cm2); J>0 is injection
g, P   total tunnel conductance (S/cm2) and its spin polarization
Delta  mu_up - mu_dn in the semiconductor at the contact (eV)
n'     dn/dmu;  v = J/(e n) drift velocity;  D diffusion constant; tau spin life
w      (v + sqrt(v^2 + 4 D/tau))/2, velocity at which spin leaves the contact
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, root
from scipy.special import expit

e = const.e
CM_TO_ANGSTROM = 1e8

# Rough typical inputs: bcc-Fe / MgO / heavily doped n-Si
temperature = 300.0          # K
density = 2e19               # cm^-3
mobility = 120.0             # cm2/Vs
tau = 1e-9                   # s
P_contact = 0.4
g_contact = 1e5              # S/cm2
J_drive = 1e4                # A/cm2
m_long, m_trans = 0.92, 0.19  # valley masses in electron masses
kT = const.k * temperature / e   # eV

# Fermi statistics: density per spin = (Nc/2) F(eta)
m_valley = (m_long * m_trans**2) ** (1 / 3) * const.m_e
Nc = 12 * (2 * np.pi * m_valley * const.k * temperature
           / const.h**2) ** 1.5 * 1e-6      # cm^-3, six valleys, two spins
u_grid = np.linspace(0, 6.5, 1301)
eta_grid = np.linspace(-6, 4, 201)
F_grid = (4 / np.sqrt(np.pi) * (u_grid[1] - u_grid[0])
          * np.sum(u_grid**2 * expit(eta_grid[:, None] - u_grid**2), axis=1))
eta_of_lnF = CubicSpline(np.log(F_grid), eta_grid)
einstein = eta_of_lnF.derivative()          # D / (mobility kT)
lnF0 = np.log(density / Nc)
theta0 = float(einstein(lnF0))
D = mobility * kT * theta0                  # cm2/s
lam = np.sqrt(D * tau)                      # cm
v_spin = lam / tau                          # cm/s
dn_dmu = density / (kT * theta0)            # cm^-3 / eV
sigma = e * density * mobility              # S/cm


def sink_conductance(J):
    v = J / (e * density)
    return e * dn_dmu * (v + np.sqrt(v * v + 4 * D / tau)) / 2


def accumulation(P, J, g):
    return 2 * P * J / (sink_conductance(J) + g * (1 - P * P))


def decay_length(J):
    v = J / (e * density)
    return 2 * D / (-v + np.sqrt(v * v + 4 * D / tau))


def solve_channel(P, J, g):
    """Nonlinear two-spin drift-diffusion with the two tunnel laws at x=0.
    y[0] = spin density / n, y[1] = spin flux / (n lam/tau), X = x/lam."""
    unit = e * density * v_spin
    g_up, g_dn = g * (1 + P) / 2, g * (1 - P) / 2

    def rhs(X, y):
        d_up = einstein(lnF0 + np.log1p(y[0])) / theta0
        d_dn = einstein(lnF0 + np.log1p(-y[0])) / theta0
        stiffness = (d_up + d_dn - y[0] * (d_up - d_dn)) / 2
        return np.vstack([(y[0] * J / unit - y[1]) / stiffness, -y[0]])

    def contact(s):
        mu_up = kT * float(eta_of_lnF(lnF0 + np.log1p(s)))
        mu_dn = kT * float(eta_of_lnF(lnF0 + np.log1p(-s)))
        mu_F = (J + g_up * mu_up + g_dn * mu_dn) / g   # total current is J
        return mu_up, mu_dn, mu_F

    def boundary(y_left, y_right):
        mu_up, mu_dn, mu_F = contact(y_left[0])
        spin_flux = g_up * (mu_F - mu_up) - g_dn * (mu_F - mu_dn)
        return np.array([y_left[1] - spin_flux / unit, y_right[0]])

    X = np.linspace(0, 25, 501)
    sol = solve_bvp(rhs, boundary, X, np.zeros((2, X.size)),
                    tol=1e-7, max_nodes=20000)
    assert sol.success, sol.message
    s0 = sol.sol(0.0)[0]
    mu_up, mu_dn, mu_F = contact(s0)
    return dict(Delta=mu_up - mu_dn, s=s0,
                j_up=g_up * (mu_F - mu_up), j_dn=g_dn * (mu_F - mu_dn),
                ratio=sol.sol(1.0)[0] / s0,
                R_spin=(mu_F - (mu_up + mu_dn) / 2) / J - 1 / g)


# Closed formula against the nonlinear transport problem. Corrections are of
# order (spin density / n)^2, about 1e-3 here, which sets the tolerance.
cases = [(P_contact, J_drive, g_contact), (P_contact, -J_drive, g_contact),
         (-P_contact, -J_drive, g_contact),
         (P_contact, J_drive, 1e7), (P_contact, -J_drive, 1e7),
         (0.01, 3e5, 1e6), (0.01, -3e5, 1e6)]
solutions = []
worst = 0.0
for P, J, g in cases:
    num = solve_channel(P, J, g)
    solutions.append(num)
    formula = accumulation(P, J, g)
    error = abs(num["Delta"] / formula - 1)
    worst = max(worst, error)
    assert error < 3e-3, (P, J, g, num["Delta"], formula)
    assert num["Delta"] * P * J > 0
    assert abs(num["ratio"] / np.exp(-lam / decay_length(J)) - 1) < 5e-3
    R_formula = P * P / (sink_conductance(J) + g * (1 - P * P))
    assert num["R_spin"] > 0 and abs(num["R_spin"] / R_formula - 1) < 5e-3
inj, ext, reversed_P = solutions[:3]
assert abs(ext["Delta"]) > abs(inj["Delta"])   # drift favours extraction

# Energy-resolved contacts, energies measured from the mean semiconductor mu
E = np.linspace(-2, 2, 4001)
dE = E[1] - E[0]


def tunnel_flux(T, mu_F, mu_s, kT_F=kT):
    return dE * np.sum(T * (expit((mu_F - E) / kT_F) - expit((mu_s - E) / kT)))


def solve_contact(T_up, T_dn, V, K):
    def balance(x):
        return (tunnel_flux(T_up, V, x / 2) - tunnel_flux(T_dn, V, -x / 2)
                - K * x / 2)
    x = brentq(balance, -4 * abs(V), 4 * abs(V), xtol=1e-14)
    j_up, j_dn = tunnel_flux(T_up, V, x / 2), tunnel_flux(T_dn, V, -x / 2)
    g_up, g_dn = j_up / (V - x / 2), j_dn / (V + x / 2)
    return x, j_up + j_dn, g_up + g_dn, (g_up - g_dn) / (g_up + g_dn)


rng = np.random.default_rng(7)
n_random = 200
for trial in range(n_random):
    a, b, c = rng.uniform(-3, 3), rng.uniform(5, 30), rng.uniform(0, 6)
    T_dn = np.exp(a * E) * (1.2 + np.sin(b * E + c))
    T_up = T_dn * (1.05 + rng.uniform(0, 4) * (1 + np.cos(b * E - c)))
    for direction in (1, -1):
        V = direction * rng.uniform(0.02, 0.3)
        K = 10 ** rng.uniform(-1, 1.5)
        x, J, g, P = solve_contact(T_up, T_dn, V, K)
        assert x * V > 0 and J * V > 0 and abs(x) < 2 * abs(V)
        assert abs(x - 2 * P * J / (K + g * (1 - P * P))) < 1e-8

# Crossed transmissions: zero-bias polarization positive, yet no flip
V_cross, K_cross = 0.2, 20.0
split = 0.8 * np.tanh((E + 0.02) / 0.2)
thermal = expit(E / kT) * expit(-E / kT) / kT
P_zero = np.sum(thermal * split) / np.sum(thermal)
x_in, J_in, _, P_in = solve_contact(1 + split, 1 - split, V_cross, K_cross)
x_ex, J_ex, _, P_ex = solve_contact(1 + split, 1 - split, -V_cross, K_cross)
assert P_zero > 0 and P_in > 0 and P_ex < 0
assert J_in > 0 > J_ex and x_in > 0 and x_ex > 0


# Hot ferromagnet at zero net current still makes an accumulation
def hot_balance(z):
    up = tunnel_flux(1 + split, z[0], z[1] / 2, kT_F=0.030)
    dn = tunnel_flux(1 - split, z[0], -z[1] / 2, kT_F=0.030)
    return [up + dn, up - dn - z[1] / 2]


hot = root(hot_balance, [0.0, 0.0])
assert np.max(np.abs(hot_balance(hot.x))) < 1e-9 and hot.x[1] > 1e-4

# Precession in a transverse stray field: return-weighted average of cos
B_stray = 1e-3               # T
phase = 2 * const.physical_constants["Bohr magneton"][0] * B_stray \
    * tau / const.hbar
hanle = (1 / np.sqrt(1 + 1j * phase)).real
for angle in (phase, 3.0):
    direct = quad(lambda q: 2 / np.sqrt(np.pi) * np.exp(-q * q)
                  * np.cos(angle * q * q), 0, 7, limit=200)[0]
    assert abs(direct - (1 / np.sqrt(1 + 1j * angle)).real) < 1e-7
    assert direct > 0

# Sizes of neglected effects (rough inputs)
sigma_Fe, lam_Fe = 1e5, 80e-8        # S/cm, cm
R_thermal = 1e-4                     # K cm2/W, barrier with its interfaces
barrier_Si, eps_r = 0.3, 11.7        # eV, relative permittivity
oxide = 10e-8                        # cm
V_contact = J_drive / g_contact
Delta_Fe = 2 * J_drive * lam_Fe / sigma_Fe
dT = J_drive * V_contact * R_thermal
eps_cm = eps_r * const.epsilon_0 / 100       # F/cm
screening = np.sqrt(eps_cm / (e * dn_dmu))
depletion = np.sqrt(2 * eps_cm * barrier_Si / (e * density))
E00 = const.hbar / 2 * np.sqrt(density * 1e6 / (
    m_trans * const.m_e * eps_r * const.epsilon_0))
K0 = sigma / lam
A = CM_TO_ANGSTROM

print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"electron density {density:.1e} cm^-3, Nc {Nc:.2e} cm^-3")
print(f"mobility {mobility:.0f} cm2/Vs, spin lifetime {tau:.1e} s")
print(f"valley masses {m_long}, {m_trans} electron masses")
print(f"tunnel polarization P {P_contact}")
print(f"tunnel conductance g {g_contact:.1e} S/cm2")
print(f"current density, both directions {J_drive:.1e} A/cm2")
print(f"up, down per 100 electrons {50*(1+P_contact):.0f}, "
      f"{50*(1-P_contact):.0f}")
print(f"degeneracy factor D/(mobility kT) {theta0:.3f}")
print(f"diffusion constant {D:.3f} cm2/s")
print(f"conductivity {sigma:.1f} S/cm")
print(f"spin diffusion length {lam*A:.0f} angstrom")
print(f"spin sink sigma/lambda {K0:.3e} S/cm2")
print(f"K injection {sink_conductance(J_drive):.3e} S/cm2")
print(f"K extraction {sink_conductance(-J_drive):.3e} S/cm2")
for name, sol, J in (("injection", inj, J_drive), ("extraction", ext, -J_drive)):
    formula = accumulation(P_contact, J, g_contact)
    print(f"{name}: j_up {sol['j_up']:.1f}, j_dn {sol['j_dn']:.1f} A/cm2")
    print(f"{name}: spin flux {sol['j_up']-sol['j_dn']:.1f} A/cm2")
    print(f"{name}: current polarization {(sol['j_up']-sol['j_dn'])/J:.4f}")
    print(f"{name}: Delta formula {formula:.6f} eV = {formula*1e3:.3f} meV")
    print(f"{name}: Delta numerical {sol['Delta']:.6f} eV")
    print(f"{name}: spin density/n {sol['s']:.5f}")
    print(f"{name}: decay length {decay_length(J)*A:.0f} angstrom")
    print(f"{name}: spin resistance {sol['R_spin']:.3e} ohm cm2")
print(f"extraction with P reversed: Delta {reversed_P['Delta']:.6f} eV")
print(f"largest formula error, {len(cases)} transport cases {worst:.1e}")
print(f"random contacts obeying sign rule {n_random}, both directions")
print(f"crossed model: bias +-{V_cross} eV, K {K_cross:.0f} (relative)")
print(f"crossed model: zero-bias P {P_zero:.3f}")
print(f"crossed model injection: P {P_in:.3f}, Delta {x_in:.5f} eV")
print(f"crossed model extraction: P {P_ex:.3f}, Delta {x_ex:.5f} eV")
print(f"hot-magnet model (kT 0.030 eV), J=0: Delta {hot.x[1]:.5f} eV")
print(f"drift/spin velocity {J_drive/(e*density)/v_spin:.4f}")
print(f"backflow g(1-P^2)/(sigma/lambda) "
      f"{g_contact*(1-P_contact**2)/K0:.4f}")
print(f"contact bias J/g {V_contact:.2f} V")
print(f"oxide {oxide*A:.0f} angstrom, field {V_contact/oxide/1e6:.2f} MV/cm")
print(f"field in silicon {J_drive/sigma/1e6:.2e} MV/cm")
print(f"Fe inputs: {sigma_Fe:.0e} S/cm, {lam_Fe*A:.0f} angstrom")
print(f"accumulation in Fe, size {Delta_Fe:.1e} eV")
print(f"barrier thermal resistance {R_thermal:.0e} K cm2/W")
print(f"barrier heating {dT:.2f} K, k_B times it {const.k*dT/e:.1e} eV")
print(f"screening length {screening*A:.1f} angstrom")
print(f"Si band bending {barrier_Si} eV, permittivity {eps_r}")
print(f"depletion width {depletion*A:.0f} angstrom")
print(f"depletion tunnelling energy E00 {E00:.3f} eV")
print(f"stray field {B_stray*1e3:.0f} mT: phase {phase:.3f} rad, "
      f"factor {hanle:.4f}")
print("every check passed")
```

It prints:

```
temperature 300 K, kT 0.02585 eV
electron density 2.0e+19 cm^-3, Nc 2.74e+19 cm^-3
mobility 120 cm2/Vs, spin lifetime 1.0e-09 s
valley masses 0.92, 0.19 electron masses
tunnel polarization P 0.4
tunnel conductance g 1.0e+05 S/cm2
current density, both directions 1.0e+04 A/cm2
up, down per 100 electrons 70, 30
degeneracy factor D/(mobility kT) 1.253
diffusion constant 3.886 cm2/s
conductivity 384.5 S/cm
spin diffusion length 6234 angstrom
spin sink sigma/lambda 6.168e+06 S/cm2
K injection 6.325e+06 S/cm2
K extraction 6.016e+06 S/cm2
injection: j_up 6973.8, j_dn 3026.2 A/cm2
injection: spin flux 3947.6 A/cm2
injection: current polarization 0.3948
injection: Delta formula 0.001248 eV = 1.248 meV
injection: Delta numerical 0.001248 eV
injection: spin density/n 0.01927
injection: decay length 6392 angstrom
injection: spin resistance 2.497e-08 ohm cm2
extraction: j_up -6972.5, j_dn -3027.5 A/cm2
extraction: spin flux -3944.9 A/cm2
extraction: current polarization 0.3945
extraction: Delta formula -0.001311 eV = -1.311 meV
extraction: Delta numerical -0.001312 eV
extraction: spin density/n -0.02025
extraction: decay length 6080 angstrom
extraction: spin resistance 2.623e-08 ohm cm2
extraction with P reversed: Delta 0.001312 eV
largest formula error, 7 transport cases 1.3e-04
random contacts obeying sign rule 200, both directions
crossed model: bias +-0.2 eV, K 20 (relative)
crossed model: zero-bias P 0.076
crossed model injection: P 0.388, Delta 0.01426 eV
crossed model extraction: P -0.271, Delta 0.00994 eV
hot-magnet model (kT 0.030 eV), J=0: Delta 0.00187 eV
drift/spin velocity 0.0501
backflow g(1-P^2)/(sigma/lambda) 0.0136
contact bias J/g 0.10 V
oxide 10 angstrom, field 1.00 MV/cm
field in silicon 2.60e-05 MV/cm
Fe inputs: 1e+05 S/cm, 80 angstrom
accumulation in Fe, size 1.6e-07 eV
barrier thermal resistance 1e-04 K cm2/W
barrier heating 0.10 K, k_B times it 8.6e-06 eV
screening length 10.2 angstrom
Si band bending 0.3 eV, permittivity 11.7
depletion width 44 angstrom
depletion tunnelling energy E00 0.056 eV
stray field 1 mT: phase 0.176 rad, factor 0.9887
every check passed
```
